# Why Density Response Stays Finite When Subbands Become Degenerate: verification in Python

```python
# Result under test: the first-order density change of a confined electron gas is
#   dn(z) = sum_ij N[Ei,Ej] <i|dV|j> psi_i(z) psi_j(z),
# N[a,b] = (N(a)-N(b))/(a-b), which tends to N'(a) when b -> a.
# At fixed in-plane k, N is the Fermi function f and the limit is f'.
# Summed over in-plane k in a film, N' = -D f, D = 2D density of states.
# E: subband energy from the chemical potential; U: unit eigenvectors on a grid;
# phi: electrostatic potential times e, conduction edge = -phi; kT: thermal energy.
# Internal units are atomic units; the film is double-gate silicon (100).
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.special import expit

HA = sc.physical_constants['Hartree energy in eV'][0]
NM = 1e-9 / sc.physical_constants['Bohr radius'][0]    # bohr per nm
KB = sc.k / sc.e / HA                                  # hartree per kelvin
CM2 = (NM * 1e7) ** 2                                  # bohr^-2 to cm^-2

# Rough typical device parameters
EPS_SI, EPS_OX, T_OX = 11.7, 3.9, 1.0
GATE, TEMP = 0.75, 300.0
ML, MT = 0.916, 0.19
VALLEYS = [(ML, MT, 2), (MT, np.sqrt(ML * MT), 4)]     # m_z, m_dos, g_v


def divided_f(a, b, kT):
    """Divided difference of the Fermi function, regular at a = b."""
    d = (np.asarray(a) - b) / (2 * kT)
    m = (np.asarray(a) + b) / (2 * kT)
    ratio = np.where(d == 0, 1.0, np.sinh(d) / np.where(d == 0, 1.0, d))
    return -ratio / (2 * kT * (np.cosh(d) + np.cosh(m)))


def divided_N(a, b, kT):
    """Divided difference of the film occupation, divided by D."""
    a, b = np.asarray(a, float), np.asarray(b, float)
    d = (b - a) / kT
    near = np.log1p(expit(-b / kT) * np.expm1(np.clip(d, -0.5, 0.5)))
    far = np.logaddexp(0, -a / kT) - np.logaddexp(0, -b / kT)
    diff = np.where(np.abs(d) < 0.5, near, far)
    return -np.where(d == 0, expit(-b / kT), diff / np.where(d == 0, 1.0, d))


def response(U, F, dV):
    """Density change for divided differences F and potential change dV."""
    W = U.T @ (dV[:, None] * U)
    return ((U @ (F * W)) * U).sum(axis=1)


def film_states(V, h, kT):
    """Subbands of both valley ladders and the sheet density on each node."""
    states, sheet = [], np.zeros(len(V))
    for mz, md, g in VALLEYS:
        off = -np.ones(len(V) - 1) / (2 * mz * h * h)
        H = np.diag(1 / (mz * h * h) + V) + np.diag(off, 1) + np.diag(off, -1)
        E, U = np.linalg.eigh(H)
        D = g * md / np.pi
        sheet += U ** 2 @ (D * kT * np.logaddexp(0, -E / kT))
        states.append((E, U, D))
    return states, sheet


def kernel(E, U, D, kT):
    """Matrix d(sheet density)/dV; pairs of empty states are negligible."""
    F = D * divided_N(E[:, None], E[None, :], kT)
    filled = int(np.sum(E < 35 * kT))
    X = np.zeros_like(U)
    for i in range(filled):
        w = F[i].copy()
        w[filled:] *= 2
        X += np.outer(U[:, i], U[:, i]) * ((U * w) @ U.T)
    return X


def solve_film(t, left=GATE, right=GATE, T=TEMP, h=0.1):
    """Newton solution of the coupled Poisson and Schroedinger equations."""
    kT, hb, M = KB * T, h * NM, int(round(t / h)) - 1
    cs, co = EPS_SI / hb, EPS_OX / (T_OX * NM)
    A = cs * (-2 * np.eye(M + 2) + np.eye(M + 2, k=1) + np.eye(M + 2, k=-1))
    A[0, 0] = A[-1, -1] = -(cs + co)
    b = np.zeros(M + 2)
    b[0], b[-1] = co * left / HA, co * right / HA

    def evaluate(phi):
        states, sheet = film_states(-phi[1:-1], hb, kT)
        R = A @ phi + b
        R[1:-1] -= 4 * np.pi * sheet
        return R, states, sheet

    phi = np.zeros(M + 2)
    R, states, sheet = evaluate(phi)
    for count in range(1, 61):
        X = sum(kernel(E, U, D, kT) for E, U, D in states)
        J = A.copy()
        J[1:-1, 1:-1] += 4 * np.pi * X
        step = np.linalg.solve(J, -R)
        size, a = np.max(np.abs(step)) * HA, 1.0
        while True:
            new = evaluate(phi + a * step)
            if (np.linalg.norm(new[0]) < np.linalg.norm(R)
                    or size < 1e-8 or a < 1e-3):
                break
            a /= 2
        phi = phi + a * step
        R, states, sheet = new
        if size < 1e-10:
            break
    else:
        raise AssertionError('Newton iteration did not converge')
    odd = np.sign((M - 1) / 2 - np.arange(M))          # +1 left, -1 right
    return dict(phi=phi, V=-phi[1:-1], states=states, sheet=sheet, X=X, J=J,
                h=hb, kT=kT, co=co, odd=odd, count=count)


def lowest_pair(s):
    """Splitting, coupling, term of subband 1 alone and regular pair sum."""
    E, U, D = s['states'][0]
    gap = E[1] - E[0]
    w = U[:, 0] @ (s['odd'] * U[:, 1])
    n1 = D * s['kT'] * np.logaddexp(0, -E[0] / s['kT'])
    alone = -n1 * w * w / gap
    both = D * float(divided_N(E[0], E[1], s['kT'])) * w * w
    return gap, abs(w), alone, both


kT = KB * TEMP
PER = CM2 / HA                                         # to cm^-2 per eV
print(f'temperature {TEMP:.0f} K, kT = {kT*HA:.5f} eV')

# Fermi function: closed form, limit and first correction against mpmath
mp.mp.dps = 40
e0 = 0.03 / HA
fermi = lambda x: 1 / (1 + mp.exp(x / mp.mpf(kT)))
slope = mp.diff(fermi, e0)
print(f"f' at 0.03 eV above mu = {float(slope)/HA:.4f} per eV")
for gap_eV in (0.1, 0.03, 0.01, 0.001):
    a, b = e0 + gap_eV / HA / 2, e0 - gap_eV / HA / 2
    direct = (fermi(a) - fermi(b)) / (mp.mpf(a) - mp.mpf(b))
    closed = float(divided_f(a, b, kT))
    assert abs(closed / float(direct) - 1) < 1e-10
    print(f"gap {gap_eV:.3f} eV: f[a,b]/f' = {closed/float(slope):.6f}")
assert abs(float(divided_f(e0, e0, kT)) / float(slope) - 1) < 1e-10
small = mp.mpf(kT) / 1000
dd = (fermi(e0 + small / 2) - fermi(e0 - small / 2)) / small
third = mp.diff(fermi, e0, 3)
assert abs((dd - slope) / small ** 2 / (third / 24) - 1) < 1e-4

# Sum over in-plane wavevector k by quadrature
for gap_eV in (0.02, 0.0):
    a, b = e0, e0 + gap_eV / HA
    total = quad(lambda k: 2 * 2 / (2 * np.pi) * k * float(
        divided_f(a + k * k / (2 * MT), b + k * k / (2 * MT), kT)),
        0, np.sqrt(2 * MT * 40 * kT), epsabs=1e-13, epsrel=1e-10)[0]
    assert abs(total / (2 * MT / np.pi * float(divided_N(a, b, kT))) - 1) < 1e-7

# Bounds, including low temperature
rng = np.random.default_rng(1)
for T in (300.0, 4.0):
    a, b = rng.uniform(-0.1, 0.1, (2, 2000)) / HA
    assert np.max(np.abs(divided_f(a, b, KB * T))) <= (1 + 1e-10) / (4 * KB * T)
    assert np.max(np.abs(divided_N(a, b, KB * T))) <= 1 + 1e-10
    fp, Np = float(divided_f(0, 0, KB * T)), float(divided_N(0, 0, KB * T))
    print(f"at mu, {T:.0f} K: f' = {fp/HA:.1f} per eV, N'/D = {Np:.2f}")

# Rounding error of plain subtraction against the stable form
naive_err = stable_err = 0.0
for a in np.linspace(-0.05, 0.05, 20) / HA:
    b = a + 1e-14 / HA
    soft = lambda x: mp.log(1 + mp.exp(-mp.mpf(x) / mp.mpf(kT)))
    ref = float(mp.mpf(kT) * (soft(a) - soft(b)) / (mp.mpf(a) - mp.mpf(b)))
    plain = kT * (np.logaddexp(0, -a / kT) - np.logaddexp(0, -b / kT)) / (a - b)
    naive_err = max(naive_err, abs(plain / ref - 1))
    stable_err = max(stable_err, abs(float(divided_N(a, b, kT)) / ref - 1))
assert stable_err < 1e-12 and naive_err > 1e-5
print(f'gap 1e-14 eV, worst relative error: plain {naive_err:.1e}')
print(f'  stable form {stable_err:.1e}')

# Exactly degenerate square wire at fixed k, mu placed at the degenerate level
n, side = 13, 6.0
hw = side * NM / (n + 1)
H1 = (np.eye(n) - 0.5 * np.eye(n, k=1) - 0.5 * np.eye(n, k=-1)) / (MT * hw * hw)
e1, v1 = np.linalg.eigh(H1)
Uw = np.kron(v1, v1)
Ew = (e1[:, None] + e1[None, :]).ravel()
p, q = 1, n                                            # states (1,2) and (2,1)
assert Ew[p] == Ew[q]
mu_w = Ew[p]
Ew = Ew - mu_w
x = (np.arange(n) - (n - 1) / 2) / ((n + 1) / 2)
dVw = np.outer(x, x).ravel()
Fw = divided_f(Ew[:, None], Ew[None, :], kT)
full = response(Uw, Fw, dVw)
Hw = np.kron(H1, np.eye(n)) + np.kron(np.eye(n), H1) - mu_w * np.eye(n * n)
lam = 1e-4 / HA


def wire_density(shift):
    E, U = np.linalg.eigh(Hw + np.diag(shift * dVw))
    return U ** 2 @ expit(-E / kT)


fd = (wire_density(lam) - wire_density(-lam)) / (2 * lam)
wire_err = np.max(np.abs(fd - full)) / np.max(np.abs(full))
assert wire_err < 1e-4
Ur = Uw.copy()
Ur[:, p], Ur[:, q] = (Uw[:, p] + Uw[:, q]) / 2 ** .5, (Uw[:, p] - Uw[:, q]) / 2 ** .5
assert np.max(np.abs(response(Ur, Fw, dVw) - full)) < 1e-9 * np.max(np.abs(full))
Fcut = Fw.copy()
Fcut[p, q] = Fcut[q, p] = 0
loss = [np.max(np.abs(response(B, Fcut, dVw) - full)) / np.max(np.abs(full))
        for B in (Uw, Ur)]
assert loss[0] > 0.1 and loss[1] < 1e-9
print(f'square wire, side {side:.0f} nm, mass {MT}: exact degeneracy')
print(f'  formula against finite difference: {wire_err:.1e}')
print(f'  error if pair term cut, product basis: {loss[0]:.3f}')
print(f'  error if pair term cut, rotated basis: {loss[1]:.1e}')

# Films of growing thickness
print(f'Si film: gates {GATE} V, oxide {T_OX} nm, m_l {ML}, m_t {MT}')
print(f'  permittivities: Si {EPS_SI}, oxide {EPS_OX}; grid 0.1 nm')
print('t/nm  gap/eV  subband 1 alone  pair sum (cm^-2 per eV)')
films, rows = {}, []
for t in (6, 8, 10, 12, 14, 16):
    films[t] = solve_film(t)
    row = lowest_pair(films[t])
    rows.append(row)
    print(f'{t:3d}  {row[0]*HA:.3e}  {row[2]*PER:.3e}  {row[3]*PER:.4e}')
D0 = films[16]['states'][0][2]
assert all(rows[i + 1][0] < rows[i][0] for i in range(5))
assert abs(rows[-1][2] / rows[0][2]) > 1e3
assert all(abs(r[3]) <= D0 for r in rows)

# Norm of the lowest wavefunction derivative, 10 nm film, by finite differences
s = films[10]
E, U, D = s['states'][0]
W0 = U[:, 0] @ (s['odd'][:, None] * U)
norm_formula = np.sqrt(np.sum((W0[1:] / (E[0] - E[1:])) ** 2))
lam = 1e-3 * (E[1] - E[0])
moved = []
for sign in (1, -1):
    st, _ = film_states(s['V'] + sign * lam * s['odd'], s['h'], kT)
    v = st[0][1][:, 0]
    moved.append(v * np.sign(v @ U[:, 0]))
norm_fd = np.linalg.norm(moved[0] - moved[1]) / (2 * lam)
assert abs(norm_fd / norm_formula - 1) < 1e-3
print(f'10 nm: norm of dpsi_1/du = {norm_formula/HA:.4e} per eV')
print(f'  by finite difference {norm_fd/HA:.4e} per eV')

# Main film: total response, finite differences and a step far above the gap
s = films[16]
E, U, D = s['states'][0]
gap, w12, alone, pair = rows[-1]
left = (1 + s['odd']) / 2
total = sum(left @ response(u, d * divided_N(e[:, None], e[None, :], kT), s['odd'])
            for e, u, d in s['states'])


def left_density(u):
    return left @ film_states(s['V'] + u * s['odd'], s['h'], kT)[1]


lam = 1e-4 / HA
fd = (left_density(lam) - left_density(-lam)) / (2 * lam)
assert abs(fd / total - 1) < 1e-4
isolated = -D * expit(-E[0] / kT)
assert abs(pair / isolated - 1) < 5e-3
assert pair / total > 0.1
eig = np.linalg.eigvalsh((s['X'] + s['X'].T) / 2)
assert eig[-1] < 1e-9 * abs(eig[0])
print(f'16 nm: density per side {left@s["sheet"]*CM2:.3e} cm^-2')
print(f'  E1 - mu = {E[0]*HA:.4f} eV, coupling W12/u = {w12:.5f}')
print(f'  D = {D*PER:.4e}, -D f(E1) = {isolated*PER:.4e} cm^-2/eV')
print(f'  pair sum = {pair*PER*1e-16:.4e} angstrom^-2/eV')
print(f'  left response, all subbands: {total*PER:.5e} cm^-2/eV')
print(f'  by finite difference:        {fd*PER:.5e} cm^-2/eV')
print(f'  share of the lowest pair: {pair/total:.3f}')
u = 1e-3 / HA
st, _ = film_states(s['V'] + u * s['odd'], s['h'], kT)
overlap = (st[0][1][:, 0] @ U[:, 0]) ** 2
change = left_density(u) - left_density(0)
assert gap < 0.01 * u and abs(overlap - 0.5) < 0.02
assert abs(change / (u * total) - 1) < 0.03
print(f'  1 meV step: overlap of old and new psi_1 squared {overlap:.4f}')
print(f'  actual/linear density change {change/(u*total):.4f}')

# Differential gate voltage: left +v, right -v, with self-consistency
v = 1e-3
skew = solve_film(16, GATE + v, GATE - v)
true_n = s['odd'] @ skew['sheet'] / 2 / v * CM2
true_phi = (skew['phi'][0] - skew['phi'][-1]) / 2 / v * HA
drive = np.zeros(len(s['phi']))
drive[0], drive[-1] = s['co'] / HA, -s['co'] / HA
prod = U[:, 0] * U[:, 1]
pair_X = 2 * D * float(divided_N(E[0], E[1], kT)) * np.outer(prod, prod)
out = []
for cut in (0, 1):
    J = s['J'].copy()
    J[1:-1, 1:-1] -= cut * 4 * np.pi * pair_X
    dphi = np.linalg.solve(J, -drive)
    dn = -(s['X'] - cut * pair_X) @ dphi[1:-1]
    out.append((s['odd'] @ dn / 2 * CM2, (dphi[0] - dphi[-1]) / 2 * HA))
assert abs(out[0][0] / true_n - 1) < 5e-3 and abs(out[0][1] / true_phi - 1) < 5e-3
assert abs(out[1][1] / true_phi - 1) > 0.02
print('gates +v/-v, v = 1 mV: density (cm^-2/V), surface shift (V/V)')
print(f'  new self-consistent solution {true_n:.4e}, {true_phi:.4f}')
print(f'  linear, complete kernel      {out[0][0]:.4e}, {out[0][1]:.4f}')
print(f'  linear, pair term cut        {out[1][0]:.4e}, {out[1][1]:.4f}')
print(f'  Newton steps from zero potential: {skew["count"]}')

# Sizes of neglected effects, from rough typical material inputs
BARRIER, M_OX, MOBILITY, ALPHA, BREAKDOWN = 3.1, 0.5, 300.0, 0.5, 10.0
V0 = -s['phi'][0]
f_ox = (GATE - s['phi'][0] * HA) / T_OX * 10
assert f_ox < BREAKDOWN
height = BARRIER / HA - (E[0] - V0)
drop = GATE / HA - s['phi'][0]
action = quad(lambda y: np.sqrt(2 * M_OX * (height - drop * y)), 0, 1)[0] * T_OX * NM
force = (s['phi'][0] - s['phi'][1]) / s['h']
rate = force / (2 * np.sqrt(2 * ML * (E[0] - V0)))
leak_width = rate * np.exp(-2 * action)
edge = (U[0, 0] ** 2 + U[-1, 0] ** 2) / s['h'] ** 3
wall_shift = -edge / (2 * ML) * M_OX / (ML * np.sqrt(2 * M_OX * height))
width = sc.hbar / (MOBILITY * 1e-4 * MT * sc.m_e)      # eV
theta = (np.arange(20000) + 0.5) / 20000 * np.pi - np.pi / 2
smeared = np.mean(expit(-(E[0] + width / HA / 2 * np.tan(theta)) / kT))
kinetic = E[0] - U[:, 0] ** 2 @ s['V']
dens = U ** 2 @ (D * kT * np.logaddexp(0, -E / kT)) / s['h']
exchange = -(3 * dens.max() / 2 / np.pi) ** (1 / 3) / EPS_SI
hot = lowest_pair(solve_film(16, T=400.0))
fine = lowest_pair(solve_film(16, h=0.05))
assert abs(fine[3] / pair - 1) < 0.05
print(f'rough inputs: barrier {BARRIER} eV, oxide mass {M_OX},')
print(f'  mobility {MOBILITY:.0f} cm2/Vs, nonparabolicity {ALPHA} per eV')
print(f'oxide field {f_ox:.2f} MV/cm (rough breakdown {BREAKDOWN:.0f})')
print(f'gate-tunnelling width of E1 (WKB) {leak_width*HA:.1e} eV')
print(f'E1 shift by penetration into oxide {wall_shift*HA:.4f} eV')
print(f'collision width hbar/tau {width:.4f} eV')
print(f'  it changes f(E1) by {100*(smeared/expit(-E[0]/kT)-1):.1f} %')
print(f'nonparabolic rise of D, about {200*ALPHA*(kinetic+kT)*HA:.1f} %')
print(f'local exchange potential at peak {exchange*HA:.4f} eV')
print(f'400 K: pair sum {hot[3]*PER:.4e} cm^-2/eV')
print(f'grid 0.05 nm: gap {fine[0]*HA:.3e} eV, pair {fine[3]*PER:.4e} cm^-2/eV')
print('OK')
```

It prints:

```
temperature 300 K, kT = 0.02585 eV
f' at 0.03 eV above mu = -7.0270 per eV
gap 0.100 eV: f[a,b]/f' = 0.912157
gap 0.030 eV: f[a,b]/f' = 0.994514
gap 0.010 eV: f[a,b]/f' = 0.999433
gap 0.001 eV: f[a,b]/f' = 0.999994
at mu, 300 K: f' = -9.7 per eV, N'/D = -0.50
at mu, 4 K: f' = -725.3 per eV, N'/D = -0.50
gap 1e-14 eV, worst relative error: plain 9.0e-04
  stable form 2.2e-16
square wire, side 6 nm, mass 0.19: exact degeneracy
  formula against finite difference: 1.5e-08
  error if pair term cut, product basis: 0.695
  error if pair term cut, rotated basis: 9.5e-16
Si film: gates 0.75 V, oxide 1.0 nm, m_l 0.916, m_t 0.19
  permittivities: Si 11.7, oxide 3.9; grid 0.1 nm
t/nm  gap/eV  subband 1 alone  pair sum (cm^-2 per eV)
  6  6.325e-03  -1.098e+15  -1.2233e+14
  8  4.754e-04  -1.431e+16  -1.2795e+14
 10  2.543e-05  -2.664e+17  -1.2826e+14
 12  1.098e-06  -6.152e+18  -1.2814e+14
 14  4.052e-08  -1.665e+20  -1.2806e+14
 16  1.321e-09  -5.102e+21  -1.2800e+14
10 nm: norm of dpsi_1/du = 3.9315e+04 per eV
  by finite difference 3.9315e+04 per eV
16 nm: density per side 1.070e+13 cm^-2
  E1 - mu = -0.0369 eV, coupling W12/u = 1.00000
  D = 1.5874e+14, -D f(E1) = -1.2800e+14 cm^-2/eV
  pair sum = -1.2800e-02 angstrom^-2/eV
  left response, all subbands: -2.64294e+14 cm^-2/eV
  by finite difference:        -2.64294e+14 cm^-2/eV
  share of the lowest pair: 0.484
  1 meV step: overlap of old and new psi_1 squared 0.5000
  actual/linear density change 0.9896
gates +v/-v, v = 1 mV: density (cm^-2/V), surface shift (V/V)
  new self-consistent solution 1.5241e+13, 0.2923
  linear, complete kernel      1.5241e+13, 0.2923
  linear, pair term cut        1.2474e+13, 0.4114
  Newton steps from zero potential: 7
rough inputs: barrier 3.1 eV, oxide mass 0.5,
  mobility 300 cm2/Vs, nonparabolicity 0.5 per eV
oxide field 4.96 MV/cm (rough breakdown 10)
gate-tunnelling width of E1 (WKB) 2.8e-07 eV
E1 shift by penetration into oxide -0.0093 eV
collision width hbar/tau 0.0203 eV
  it changes f(E1) by -5.8 %
nonparabolic rise of D, about 8.0 %
local exchange potential at peak -0.0354 eV
400 K: pair sum -1.0605e+14 cm^-2/eV
grid 0.05 nm: gap 1.309e-09 eV, pair -1.2800e+14 cm^-2/eV
OK
```
